# The Local Virial Theorem at a Metal-Ligand Bond Critical Point: a numerical check

```python
"""
Local virial theorem (atomic units):  (1/4) lap(rho) = 2 G + V

rho   electron number density
G     positive kinetic energy density, (1/2) sum |grad phi|^2 over electrons
sigma quantum stress tensor; V = trace(sigma)
F     force density on the electrons; a stationary state has F + div(sigma) = 0,
      so that V = (r-R0).F + div[(r-R0).sigma] for any origin R0
K     = -(1/2) sum phi lap(phi);  H = G + V = -K
Part 1 tests the theorem on an exactly solvable interacting electron pair.
Part 2 applies it to the Zn-C bond critical point (BCP) of dimethylzinc.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft
from pyscf.data import elements

BOHR = const.physical_constants["Bohr radius"][0] * 1e10        # angstrom
HARTREE_J = const.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE_J / const.e

# ---------- Part 1: two interacting electrons in a harmonic well ----------
# psi = (1 + c*r12) exp(-(r1^2+r2^2)/4); an eigenstate for c = 1/2, spring 1/4
SPRING = 0.25
x, wx = np.polynomial.legendre.leggauss(60)
dist, wdist = 7.0 * (x + 1), 7.0 * wx
ct, wct = np.polynomial.legendre.leggauss(24)
n_phi = 20
phi = 2 * np.pi * np.arange(n_phi) / n_phi
S, CT, PH = [a.ravel() for a in np.meshgrid(dist, ct, phi, indexing="ij")]
W = (wdist[:, None, None] * wct[None, :, None]
     * np.full(n_phi, 2 * np.pi / n_phi)[None, None, :]).ravel() * S**2
ST = np.sqrt(1 - CT**2)
UNIT = np.array([ST * np.cos(PH), ST * np.sin(PH), CT])
EYE = np.eye(3)


def pair_fields(r, c):
    """Unnormalised rho, G, sigma, F, true potential energy density at r."""
    r2 = r[:, None] - S * UNIT
    gauss = np.exp(-(r @ r + (r2**2).sum(0)) / 4)
    f = 1 + c * S
    psi = f * gauss
    grad = gauss * (c * UNIT - f * r[:, None] / 2)
    sigma = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            second = gauss * (c * (EYE[i, j] - UNIT[i] * UNIT[j]) / S
                              - c * (UNIT[i] * r[j] + r[i] * UNIT[j]) / 2
                              + f * (r[i] * r[j] / 4 - EYE[i, j] / 2))
            sigma[i, j] = np.sum(W * (psi * second - grad[i] * grad[j]))
    weight = 2 * W * psi**2
    force = -(weight * (SPRING * r[:, None] - UNIT / S**2)).sum(1)
    potential = np.sum(weight * (SPRING * (r @ r) / 2 + 0.5 / S))
    return (weight.sum(), np.sum(W * (grad**2).sum(0)), sigma, force, potential)


def pair_integrals(c):
    """Norm factor and space integrals of G, trace(sigma), r.F, potential."""
    y, wy = np.polynomial.legendre.leggauss(32)
    total = np.zeros(5)
    for rad, w in zip(4 * (y + 1), 4 * wy):
        r = np.array([0.0, 0.0, rad])
        n, g, s, fo, p = pair_fields(r, c)
        total += 4 * np.pi * rad**2 * w * np.array([n, g, np.trace(s), r @ fo, p])
    factor = 2 / total[0]
    return factor, total[1:] * factor


def pair_local_test(c, factor, r, origins, h=0.01):
    """lap(rho)/4 by differences, G, trace(sigma), force form of V per origin."""
    n0, g0, s0, f0, _ = pair_fields(r, c)
    lap = 0.0
    v_force = np.array([(r - o) @ f0 for o in origins])
    for j in range(3):
        step = h * EYE[j]
        plus, minus = pair_fields(r + step, c), pair_fields(r - step, c)
        lap += (plus[0] + minus[0] - 2 * n0) / h**2
        for m, o in enumerate(origins):
            v_force[m] += ((r + step - o) @ plus[2][:, j]
                           - (r - step - o) @ minus[2][:, j]) / (2 * h)
    return factor * lap / 4, factor * g0, factor * np.trace(s0), factor * v_force


point = np.array([0.5, 0.3, 0.7])
origins = [np.zeros(3), np.array([1.0, -2.0, 0.5])]
norm_e, (T_e, trace_e, virial_e, pot_e) = pair_integrals(0.5)
assert abs(T_e + pot_e - 2.0) < 1e-5          # known eigenvalue, 2 hartree
assert abs(trace_e + 2 * T_e) < 1e-5 and abs(virial_e + 2 * T_e) < 1e-5
assert abs(trace_e - pot_e) > 0.1             # V is not the potential energy here
q_e, g_e, v_e, vf_e = pair_local_test(0.5, norm_e, point, origins)
assert np.all(np.abs(q_e - 2 * g_e - vf_e) < 1e-5)
norm_n, _ = pair_integrals(0.0)               # not an eigenstate
q_n, g_n, v_n, vf_n = pair_local_test(0.0, norm_n, point, origins)
assert abs(q_n - 2 * g_n - v_n) < 1e-5        # identity survives
assert abs(q_n - 2 * g_n - vf_n[0]) > 5e-3    # force form fails

print("Interacting pair in a harmonic well, at r = (0.5, 0.3, 0.7) bohr")
print(f" lap(rho)/4 = {q_e:.6f}, G = {g_e:.6f} hartree/bohr^3")
print(f" V from forces, two origins = {vf_e[0]:.6f}, {vf_e[1]:.6f} hartree/bohr^3")
print(f" T = {T_e:.5f}, integral of V = {trace_e:.5f} hartree")
print(f" true potential energy = {pot_e:.5f} hartree")
print(f" non-stationary state: lap/4-2G-trace = {abs(q_n-2*g_n-v_n):.1e} (size)")
print(f"  lap/4-2G-V(forces) = {q_n-2*g_n-vf_n[0]:.5f} hartree/bohr^3")

# ---------- Part 2: dimethylzinc ----------
CH_LENGTH, ZNCH_ANGLE, T_USE = 1.09, 111.0, 450.0   # angstrom, degree, K
SECOND = np.array([[4, 5, 6], [5, 7, 8], [6, 8, 9]])


def dimethylzinc(d, basis):
    tilt = np.radians(180 - ZNCH_ANGLE)
    atoms = [("Zn", (0.0, 0.0, 0.0))]
    for sign in (1, -1):
        atoms.append(("C", (0.0, 0.0, sign * d)))
        for k in range(3):
            a = 2 * np.pi * k / 3
            h = np.array([CH_LENGTH * np.sin(tilt) * np.cos(a),
                          CH_LENGTH * np.sin(tilt) * np.sin(a),
                          d + CH_LENGTH * np.cos(tilt)])
            atoms.append(("H", tuple(sign * h)))
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def solve(mf, dm0=None):
    mf.conv_tol = 1e-9
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def occupied(mf):
    return mf.mo_coeff[:, mf.mo_occ > 0]


def fields(mol, C, pts):
    """Density fields of doubly occupied orbitals C at points (bohr)."""
    p = mol.eval_gto("GTOval_sph_deriv2", np.atleast_2d(pts)) @ C
    d = p[1:4]
    dd = np.einsum("ink,jnk->nij", d, d)
    ps = np.einsum("nk,ijnk->nij", p[0], p[SECOND])
    hess = 4 * (dd + ps)
    G = np.trace(dd, axis1=1, axis2=2)
    V = np.trace(ps - dd, axis1=1, axis2=2)
    return {"rho": 2 * (p[0]**2).sum(1), "grad": 4 * np.einsum("nk,ink->ni", p[0], d),
            "hess": hess, "lap": np.trace(hess, axis1=1, axis2=2),
            "G": G, "V": V, "H": G + V}


def critical_point(mf, a, b):
    """Bond critical point between atoms a and b by Newton iteration."""
    mol, C = mf.mol, occupied(mf)
    A, B = mol.atom_coords()[[a, b]]
    line = A + np.linspace(0.2, 0.8, 61)[:, None] * (B - A)
    r = line[np.argmin(fields(mol, C, line)["rho"])]
    for _ in range(30):
        f = fields(mol, C, r)
        step = -np.linalg.solve(f["hess"][0], f["grad"][0])
        r = r + step * min(1.0, 0.2 / max(np.linalg.norm(step), 1e-14))
    f = {k: v[0] for k, v in fields(mol, C, r).items()}
    assert np.linalg.norm(f["grad"]) < 1e-8
    f["curv"] = np.linalg.eigvalsh(f["hess"])
    assert f["curv"][1] < 0 < f["curv"][2]
    f["r"], f["dA"] = r, np.linalg.norm(r - A) * BOHR
    return f


def laplacian_by_differences(mf, r, h=2e-3):
    def rho(q):
        return 2 * np.sum((mf.mol.eval_gto("GTOval_sph", q[None]) @ occupied(mf))**2)
    return sum(rho(r + h * e) + rho(r - h * e) - 2 * rho(r) for e in EYE) / h**2


def K_from_potential(mf, r):
    """K at r from orbital energies and the Hartree-Fock potential at r."""
    mol, C = mf.mol, occupied(mf)
    orb = (mol.eval_gto("GTOval_sph", r[None]) @ C)[0]
    with mol.with_rinv_origin(r):
        pair = C.T @ mol.intor("int1e_rinv") @ C
    nuclear = -np.sum(mol.atom_charges() / np.linalg.norm(mol.atom_coords() - r, axis=1))
    local = nuclear + 2 * np.trace(pair)
    eps = mf.mo_energy[mf.mo_occ > 0]
    return 2 * np.sum(orb**2 * (eps - local)) + 2 * orb @ pair @ orb


def show(label, f):
    print(f" {label}: rho {f['rho']:.4f}, lap {f['lap']:.4f}, "
          f"G {f['G']:.4f}, V {f['V']:.4f}, H {f['H']:.4f}")


# bond length from a three-point scan
scan = np.array([1.91, 1.97, 2.03])
runs, dm = [], None
for d in scan:
    runs.append(solve(scf.RHF(dimethylzinc(d, "def2-tzvp")).density_fit(), dm))
    dm = runs[-1].make_rdm1()
energies = np.array([m.e_tot for m in runs])
quad = np.polyfit(scan - scan[1], energies - energies[1], 2)
d_eq = scan[1] - quad[1] / (2 * quad[0])
assert quad[0] > 0 and scan[0] < d_eq < scan[-1]
main = solve(scf.RHF(dimethylzinc(d_eq, "def2-tzvp")).density_fit(),
             runs[1].make_rdm1())
assert main.e_tot < energies.min() + 1e-5

znc = critical_point(main, 0, 1)
ch = critical_point(main, 1, 2)
for f in (znc, ch):
    lap_fd = laplacian_by_differences(main, f["r"])
    f["lap_fd"] = lap_fd
    assert abs(lap_fd / 4 - 2 * f["G"] - f["V"]) < 1e-4
assert znc["lap"] > 0 and znc["H"] < 0
assert ch["lap"] < 0 and ch["H"] < 0
# a Gaussian basis obeys the orbital equation in the mean, not at each point,
# hence the loose tolerance here
K_pot = K_from_potential(main, znc["r"])
assert abs(K_pot + znc["H"]) < 0.25 * abs(znc["V"])

# free zinc atom at the same distance from the nucleus
zn = solve(scf.RHF(gto.M(atom="Zn 0 0 0", basis="def2-tzvp", verbose=0)).density_fit())
r_atom = np.array([0.0, 0.0, znc["dA"] / BOHR])
atom = {k: v[0] for k, v in fields(zn.mol, occupied(zn), r_atom).items()}
outer = {k: v[0] for k, v in fields(zn.mol, occupied(zn)[:, -1:], r_atom).items()}
assert atom["lap"] > 0

# comparison runs in a smaller basis: RHF, PBE0 (changes exchange as well as
# correlation), and X2C with a non-relativistic contraction, which understates
# the relativistic shift; the spread does not bound the basis error
small_mol = dimethylzinc(d_eq, "def2-svp")
small = solve(scf.RHF(small_mol).density_fit())
dm_small = small.make_rdm1()
ks = dft.RKS(small_mol).density_fit()
ks.xc = "PBE0"
ks.grids.level = 1
ks = solve(ks, dm_small)
rel = solve(scf.RHF(small_mol).density_fit().sfx2c1e(), dm_small)
bcp_small, bcp_ks, bcp_rel = [critical_point(m, 0, 1) for m in (small, ks, rel)]

# global theorem: integrate the local fields over the molecule
int_G = int_V = 0.0
for i in range(0, len(ks.grids.weights), 4000):
    w = ks.grids.weights[i:i + 4000]
    f = fields(small_mol, occupied(small), ks.grids.coords[i:i + 4000])
    int_G += w @ f["G"]
    int_V += w @ f["V"]
T_small = np.einsum("ij,ji->", dm_small, small_mol.intor("int1e_kin"))
pot_small = small.e_tot - T_small
assert abs(int_G / T_small - 1) < 1e-3
assert abs(int_V / (-2 * T_small) - 1) < 1e-3
assert abs(int_V / pot_small - 1) < 3e-3      # gap: mostly the finite basis, partly the grid

# symmetric Zn-C stretch with rigid methyl groups, Zn at rest
k_si = 2 * quad[0] * HARTREE_J / 1e-20
m_methyl = (elements.MASSES[6] + 3 * elements.MASSES[1]) * const.atomic_mass
omega = np.sqrt(k_si / (2 * m_methyl))
rms = np.sqrt(const.hbar / (4 * m_methyl * omega)
              / np.tanh(const.hbar * omega / (2 * const.k * T_USE))) * 1e10
ends = [critical_point(m, 0, 1) for m in (runs[0], runs[2])]
slope = {k: (ends[1][k] - ends[0][k]) / (scan[2] - scan[0]) for k in ("lap", "H")}

print("Dimethylzinc, RHF/def2-TZVP with density fitting")
print(f" inputs: C-H {CH_LENGTH:.2f} angstrom, Zn-C-H angle {ZNCH_ANGLE:.0f} degree")
print(f" optimised Zn-C length = {d_eq:.3f} angstrom")
print(f" Zn to BCP = {znc['dA']:.3f} angstrom")
print("Units below: rho e/bohr^3; lap e/bohr^5; G, V, H hartree/bohr^3")
show("Zn-C BCP", znc)
show("C-H BCP", ch)
print(f" Zn-C lap by differences = {znc['lap_fd']:.4f} e/bohr^5")
print(f" Zn-C 2G = {2*znc['G']:.4f}, lap/4 = {znc['lap']/4:.4f} hartree/bohr^3")
for name, f in (("Zn-C", znc), ("C-H", ch)):
    print(f" {name} curvatures = " + ", ".join(f"{v:.4f}" for v in f["curv"])
          + " e/bohr^5")
    print(f" {name} |V|/G = {-f['V']/f['G']:.3f} (no unit), G/rho = "
          f"{f['G']/f['rho']:.3f}, H/rho = {f['H']/f['rho']:.3f} hartree")
print(f" Zn-C K from orbitals = {-znc['H']:.4f}, from potential = {K_pot:.4f}"
      " hartree/bohr^3")
show("free Zn atom, same distance", atom)
show("its 4s orbital pair alone", outer)
print("Zn-C main results converted")
print(f" rho = {znc['rho']/BOHR**3:.3f} e/angstrom^3, "
      f"lap = {znc['lap']/BOHR**5:.2f} e/angstrom^5")
e_conv = HARTREE_EV / BOHR**3
print(f" G = {znc['G']*e_conv:.2f}, V = {znc['V']*e_conv:.2f}, "
      f"H = {znc['H']*e_conv:.2f} eV/angstrom^3")
print("Zn-C BCP, smaller basis, three methods (same geometry; not error bounds)")
show("RHF/def2-SVP", bcp_small)
show("PBE0/def2-SVP", bcp_ks)
show("spin-free X2C RHF/def2-SVP", bcp_rel)
print("Global check, RHF/def2-SVP")
print(f" integral of G = {int_G:.3f}, T = {T_small:.3f} hartree")
print(f" integral of V = {int_V:.3f}, total potential = {pot_small:.3f} hartree")
print(f"Symmetric stretch at {T_USE:.0f} K")
print(f" wavenumber = {omega/(2*np.pi*const.c*100):.0f} cm^-1, "
      f"rms change of Zn-C = {rms:.4f} angstrom")
print(f" rms change of lap = {abs(slope['lap'])*rms:.4f} e/bohr^5, "
      f"of H = {abs(slope['H'])*rms:.4f} hartree/bohr^3")
print("PASS")
```

Output:

```
Interacting pair in a harmonic well, at r = (0.5, 0.3, 0.7) bohr
 lap(rho)/4 = -0.030482, G = 0.005464 hartree/bohr^3
 V from forces, two origins = -0.041409, -0.041409 hartree/bohr^3
 T = 0.66442, integral of V = -1.32884 hartree
 true potential energy = 1.33558 hartree
 non-stationary state: lap/4-2G-trace = 7.6e-07 (size)
  lap/4-2G-V(forces) = -0.01452 hartree/bohr^3
Dimethylzinc, RHF/def2-TZVP with density fitting
 inputs: C-H 1.09 angstrom, Zn-C-H angle 111 degree
 optimised Zn-C length = 1.996 angstrom
 Zn to BCP = 0.962 angstrom
Units below: rho e/bohr^3; lap e/bohr^5; G, V, H hartree/bohr^3
 Zn-C BCP: rho 0.1046, lap 0.2360, G 0.0970, V -0.1350, H -0.0380
 C-H BCP: rho 0.2759, lap -0.9677, G 0.0473, V -0.3365, H -0.2892
 Zn-C lap by differences = 0.2360 e/bohr^5
 Zn-C 2G = 0.1940, lap/4 = 0.0590 hartree/bohr^3
 Zn-C curvatures = -0.1299, -0.1299, 0.4957 e/bohr^5
 Zn-C |V|/G = 1.392 (no unit), G/rho = 0.927, H/rho = -0.363 hartree
 C-H curvatures = -0.7039, -0.6768, 0.4130 e/bohr^5
 C-H |V|/G = 7.116 (no unit), G/rho = 0.171, H/rho = -1.048 hartree
 Zn-C K from orbitals = 0.0380, from potential = 0.0480 hartree/bohr^3
 free Zn atom, same distance: rho 0.0464, lap 0.2960, G 0.0799, V -0.0859, H -0.0059
 its 4s orbital pair alone: rho 0.0164, lap -0.0348, G 0.0003, V -0.0092, H -0.0090
Zn-C main results converted
 rho = 0.706 e/angstrom^3, lap = 5.69 e/angstrom^5
 G = 17.81, V = -24.78, H = -6.98 eV/angstrom^3
Zn-C BCP, smaller basis, three methods (same geometry; not error bounds)
 RHF/def2-SVP: rho 0.1023, lap 0.2479, G 0.0958, V -0.1297, H -0.0339
 PBE0/def2-SVP: rho 0.1011, lap 0.2287, G 0.0903, V -0.1234, H -0.0331
 spin-free X2C RHF/def2-SVP: rho 0.1025, lap 0.2416, G 0.0946, V -0.1287, H -0.0342
Global check, RHF/def2-SVP
 integral of G = 1855.724, T = 1855.715 hartree
 integral of V = -3711.103, total potential = -3712.426 hartree
Symmetric stretch at 450 K
 wavenumber = 516 cm^-1, rms change of Zn-C = 0.0400 angstrom
 rms change of lap = 0.0212 e/bohr^5, of H = 0.0074 hartree/bohr^3
PASS
```
